# Logarithmic outer fringe capacitance of a transistor gate by conformal mapping: verification in Python

```python
"""Outer fringe capacitance between a gate side face and the drain surface.

Result under test (per unit width, permittivity eps):
    C_log = (2 eps/pi) ln(1 + height/gap)
is exact for a quarter ring between perpendicular faces. For a solid gate with
a sharp lower corner, the charge per volt on the lowest 'height' of its side is
    C_side = (eps/pi) ln(1 + s^2),  s - arctan(s) = pi height/(2 gap),
and C_log <= C_side <= C_log + (2 eps/pi) ln(pi/2).

gap: insulator thickness; height: gate height; s: parameter along the side face.
Capacitances inside the program are in units of eps; lengths are in nm.
The Laplace solver uses finite volumes and knows nothing of the conformal map.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi


def c_log(height, gap):
    return 2 / pi * np.log(1 + height / gap)


def side_parameter(height, gap):
    target = pi * height / (2 * gap)
    return brentq(lambda s: s - np.arctan(s) - target, 0, target + 2,
                  xtol=1e-13)


def c_side(height, gap):
    return np.log(1 + side_parameter(height, gap)**2) / pi


def steps_growing(length, first=0.02, ratio=1.15):
    """Step sizes that grow geometrically and fill the given length."""
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / first)
                        / np.log(ratio)))
    steps = first * ratio**np.arange(count)
    return steps * length / steps.sum()


def steps_both_ends(length):
    half = steps_growing(length / 2)
    return np.concatenate([half, half[::-1]])


def nodes(start, *pieces):
    return start + np.concatenate([[0.0], np.cumsum(np.concatenate(pieces))])


def dual_widths(grid):
    d = np.diff(grid)
    return 0.5 * (np.append(d, 0) + np.insert(d, 0, 0))


def laplace_fluxes(x, y, fixed, values):
    """Solve Laplace's equation; unfixed outer edges are insulating."""
    nx, ny = len(x), len(y)
    index = np.arange(nx * ny).reshape(nx, ny)
    g_x = dual_widths(y)[None, :] / np.diff(x)[:, None]
    g_y = dual_widths(x)[:, None] / np.diff(y)[None, :]
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([g_x.ravel(), g_y.ravel()])
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([p, q, p, q]),
                          np.concatenate([p, q, q, p]))),
                        shape=(nx * ny, nx * ny)).tocsr()
    known = fixed.ravel()
    phi = np.where(known, values.ravel(), 0.0)
    free = np.flatnonzero(~known)
    rhs = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    phi = phi.reshape(nx, ny)
    return g_x * (phi[:-1] - phi[1:]), g_y * (phi[:, :-1] - phi[:, 1:])


# Example parameters: rough values for a planar polysilicon-gate transistor.
gap, height, length = 2.0, 100.0, 50.0       # nm
contact_distance, contact_width = 60.0, 60.0  # nm
voltage = 1.2                                # V
k_oxide, k_nitride, k_silicon = 3.9, 7.0, 11.7
doping = 1e20                                # cm^-3
breakdown = 10.0                             # MV/cm, rough
barrier, mass_ratio = 3.1, 0.4               # eV and free-electron masses
eps = k_oxide * const.epsilon_0              # F/m
unit = eps * 1e9                             # fF/um for C/eps = 1

# Test: capacitance of the quarter ring from its field energy.
def ring_potential(px, py):
    return 2 / pi * np.arctan2(py, px)


gauss, weight = np.polynomial.legendre.leggauss(40)
log_span = np.log((gap + height) / gap)
log_r = np.log(gap) + log_span * (gauss + 1) / 2
angle = pi / 4 * (gauss + 1)
R, T = np.meshgrid(np.exp(log_r), angle, indexing="ij")
PX, PY, D = R * np.cos(T), R * np.sin(T), 1e-4 * R
grad_x = (ring_potential(PX + D, PY) - ring_potential(PX - D, PY)) / (2 * D)
grad_y = (ring_potential(PX, PY + D) - ring_potential(PX, PY - D)) / (2 * D)
ring_energy = np.sum(np.outer(weight, weight) * (grad_x**2 + grad_y**2)
                     * R**2) * log_span / 2 * pi / 4
radial = grad_x * np.cos(T) + grad_y * np.sin(T)
assert abs(ring_energy - c_log(height, gap)) < 1e-6
assert np.max(np.abs(radial * R)) < 1e-6     # no flux through the arcs

# Test: solid corner of unlimited height, solved without the map. The outer
# boundary is held at the quarter-ring potential, which partly imposes the slope
# at large height.
far, under = 1000.0, 10 * gap
x = nodes(-under, steps_growing(under)[::-1], steps_growing(far))
y = nodes(0.0, steps_growing(gap)[::-1], steps_growing(far))
X, Y = np.meshgrid(x, y, indexing="ij")
gate = (X <= 1e-9) & (Y >= gap - 1e-9)
fixed = gate | (Y == 0)
fixed[-1, :] = True
fixed[:, -1] = True
values = np.where(gate, 1.0, ring_potential(X, Y))
values[:, 0] = 0.0
flux_x, flux_y = laplace_fluxes(x, y, fixed, values)
i_side = int(np.argmin(np.abs(x)))
j_low = int(np.argmin(np.abs(y - gap)))
cumulative = np.cumsum(flux_x[i_side, j_low:])
cell_top = 0.5 * (y[j_low:-1] + y[j_low + 1:]) - gap
corner_checks = []
for wanted in (2.0, 10.0, 100.0, 300.0):
    k = int(np.argmin(np.abs(cell_top - wanted)))
    corner_checks.append((cell_top[k], cumulative[k],
                          c_side(cell_top[k], gap)))
    assert abs(corner_checks[-1][1] - corner_checks[-1][2]) < 0.015
slope = ((corner_checks[3][1] - corner_checks[2][1])
         / np.log((gap + corner_checks[3][0]) / (gap + corner_checks[2][0])))
assert abs(slope - 2 / pi) < 0.01
bottom_excess = -flux_y[:i_side + 1, j_low - 1].sum() - under / gap
excess_formula = (2 - 2 * np.log(2)) / pi
assert abs(bottom_excess - excess_formula) < 0.015

# Test: bracket for all heights, and the field on the side face.
offset = 2 / pi * np.log(pi / 2)
for ratio in np.logspace(-3, 3, 61):
    excess = c_side(ratio, 1.0) - c_log(ratio, 1.0)
    assert 0 < excess < offset
for z in (1.0, 20.0):
    derivative = (c_side(z + 1e-3, gap) - c_side(z - 1e-3, gap)) / 2e-3
    assert abs(derivative * gap * side_parameter(z, gap) - 1) < 1e-5


# Finite gate above a conducting plane, half of it by mirror symmetry.
def finite_gate(with_contact):
    x = nodes(-length / 2, steps_growing(length / 2)[::-1],
              steps_both_ends(contact_distance),
              steps_both_ends(contact_width), steps_growing(4000.0))
    y = nodes(0.0, steps_growing(gap)[::-1], steps_both_ends(height),
              steps_growing(4000.0))
    X, Y = np.meshgrid(x, y, indexing="ij")
    below_top = Y <= gap + height + 1e-9
    gate = (X <= 1e-9) & (Y >= gap - 1e-9) & below_top
    fixed = gate | (Y == 0)
    if with_contact:
        fixed |= ((X >= contact_distance - 1e-9) & below_top
                  & (X <= contact_distance + contact_width + 1e-9))
    fx, fy = laplace_fluxes(x, y, fixed, gate.astype(float))
    i0 = int(np.argmin(np.abs(x)))
    j0 = int(np.argmin(np.abs(y - gap)))
    j1 = int(np.argmin(np.abs(y - gap - height)))
    return (-fy[:i0 + 1, j0 - 1].sum(), fx[i0, j0:j1 + 1].sum(),
            fy[:i0 + 1, j1].sum())


bottom_open, side_open, top_open = finite_gate(False)
bottom_con, side_con, top_con = finite_gate(True)
simple, corner = c_log(height, gap), c_side(height, gap)
half_plate = length / (2 * gap)
assert simple < corner < side_open < side_con
assert bottom_open + side_open + top_open > half_plate + simple
assert (bottom_con + side_con + top_con
        > bottom_open + side_open + top_open)

# Neglected effects, sized with the field of the quarter ring.
# Full depletion of the gate is a rough assumption: at 1e20 cm^-3 the electrons
# are degenerate and screen over about 0.6 nm. With this screening the drop at
# the edge is about 0.09 V and the small-signal C_log falls by about 1.8 %.
edge_field = 2 * voltage / (pi * gap * 1e-9)             # V/m
depletion = eps * edge_field / (const.e * doping * 1e6) * 1e9   # nm
drop = (const.e * doping * 1e6 * (depletion * 1e-9)**2
        / (2 * k_silicon * const.epsilon_0))
depleted = quad(lambda r: 1 / (pi * r / 2 + k_oxide / k_silicon
                               * depletion * gap / r),
                gap, gap + height, limit=200)[0]
assert depleted < simple
plate_field = voltage / (gap * 1e-9)
field_1nm = plate_field / side_parameter(1.0, gap)
s_break = plate_field / (breakdown * 1e8)
break_height = 2 * gap / pi * (s_break - np.arctan(s_break))
decay = np.sqrt(2 * mass_ratio * const.m_e * (barrier - voltage / 2)
                * const.e) / const.hbar
tunnel = np.exp(-2 * decay * gap * 1e-9)

print(f"oxide {gap:.1f} nm, gate height {height:.0f} nm, length {length:.0f} nm")
print(f"bias {voltage:.1f} V, relative permittivity {k_oxide:.1f}")
print(f"permittivity eps = {unit:.5f} fF/um")
print(f"ln(1+height/gap) = {log_span:.4f}")
print(f"C_log/eps = {simple:.4f}; from field energy {ring_energy:.4f}")
print(f"C_log = {simple*unit:.4f} fF/um per side")
print(f"side parameter s = {side_parameter(height, gap):.3f}")
print(f"C_side/eps (sharp corner) = {corner:.4f}")
print(f"C_side = {corner*unit:.4f} fF/um per side")
print(f"largest offset (2/pi)ln(pi/2) = {offset:.4f} eps")
print(f"upper limit of bracket = {(simple+offset)*unit:.4f} fF/um")
print(f"gate-channel plate value = {2*half_plate*unit:.4f} fF/um")
print(f"two C_log / plate value = {100*simple/half_plate:.1f} %")
print("Laplace check of corner: height nm, solver C/eps, formula C/eps")
for z, numeric, formula in corner_checks:
    print(f"  {z:8.3f}  {numeric:.4f}  {formula:.4f}")
print(f"slope per unit log: solver {slope:.4f}, 2/pi = {2/pi:.4f}")
print(f"bottom excess/eps: solver {bottom_excess:.4f}, "
      f"formula {excess_formula:.4f}")
print("gap nm, height nm, C_log fF/um, C_side fF/um")
for g_, h_ in ((2, 25), (2, 50), (2, 100), (2, 200), (1, 100), (4, 100)):
    print(f"  {g_}  {h_:4d}  {c_log(h_, g_)*unit:.4f}  "
          f"{c_side(h_, g_)*unit:.4f}")
print(f"step per doubling, tall gate = {2/pi*np.log(2)*unit:.4f} fF/um")
print("Finite gate, half device, channel as conductor (fF/um):")
print(f"  no contact: side {side_open*unit:.4f}, half top {top_open*unit:.4f}")
print(f"  contact at {contact_distance:.0f} nm, width {contact_width:.0f} nm: "
      f"side {side_con*unit:.4f}, half top {top_con*unit:.4f}")
print(f"  side / C_log: {side_open/simple:.3f} without contact, "
      f"{side_con/simple:.3f} with")
print(f"nitride (k={k_nitride:.1f}) spacer: factor at most "
      f"{k_nitride/k_oxide:.3f}")
print(f"ring field at r = gap: {edge_field/1e8:.2f} MV/cm")
print(f"plate field under gate: {plate_field/1e8:.2f} MV/cm")
print(f"corner-model field 1 nm up the side: {field_1nm/1e8:.2f} MV/cm")
print(f"height where it reaches {breakdown:.0f} MV/cm: {break_height:.3f} nm")
print(f"gate doping {doping:.0e} cm^-3, if fully depleted: width at edge {depletion:.3f} nm")
print(f"  full-depletion potential drop there {drop:.3f} V")
print(f"  full-depletion estimate: small-signal C_log lowered by {100*(1-depleted/simple):.2f} %")
print(f"tunnelling: barrier {barrier:.1f} eV, mass {mass_ratio:.1f} m_e")
print(f"  attenuation through {gap:.1f} nm: {tunnel:.1e}")
print("OK")
```

Running it gives:

```
oxide 2.0 nm, gate height 100 nm, length 50 nm
bias 1.2 V, relative permittivity 3.9
permittivity eps = 0.03453 fF/um
ln(1+height/gap) = 3.9318
C_log/eps = 2.5031; from field energy 2.5031
C_log = 0.0864 fF/um per side
side parameter s = 80.098
C_side/eps (sharp corner) = 2.7905
C_side = 0.0964 fF/um per side
largest offset (2/pi)ln(pi/2) = 0.2875 eps
upper limit of bracket = 0.0964 fF/um
gate-channel plate value = 0.8633 fF/um
two C_log / plate value = 20.0 %
Laplace check of corner: height nm, solver C/eps, formula C/eps
     1.865  0.6698  0.6687
    10.546  1.4558  1.4532
    99.778  2.7948  2.7891
   305.492  3.5005  3.4931
slope per unit log: solver 0.6382, 2/pi = 0.6366
bottom excess/eps: solver 0.1967, formula 0.1953
gap nm, height nm, C_log fF/um, C_side fF/um
  2    25  0.0572  0.0671
  2    50  0.0716  0.0815
  2   100  0.0864  0.0964
  2   200  0.1015  0.1114
  1   100  0.1015  0.1114
  4   100  0.0716  0.0815
step per doubling, tall gate = 0.0152 fF/um
Finite gate, half device, channel as conductor (fF/um):
  no contact: side 0.1055, half top 0.0110
  contact at 60 nm, width 60 nm: side 0.1238, half top 0.0164
  side / C_log: 1.221 without contact, 1.433 with
nitride (k=7.0) spacer: factor at most 1.795
ring field at r = gap: 3.82 MV/cm
plate field under gate: 6.00 MV/cm
corner-model field 1 nm up the side: 3.22 MV/cm
height where it reaches 10 MV/cm: 0.076 nm
gate doping 1e+20 cm^-3, if fully depleted: width at edge 0.823 nm
  full-depletion potential drop there 0.052 V
  full-depletion estimate: small-signal C_log lowered by 1.06 %
tunnelling: barrier 3.1 eV, mass 0.4 m_e
  attenuation through 2.0 nm: 1.3e-09
OK
```
